# Bilayer curvature at arbitrary thickness ratio and the correction to Stoney's formula: test program

```python
"""
Curvature of a film/substrate bilayer at arbitrary thickness ratio.

Result under test:
  curvature = (6 e_m/h_s) m h (1+h) / D,
  D = 1 + 4 m h + 6 m h^2 + 4 m h^3 + m^2 h^4.
For m = 1 this is Stoney's curvature divided by (1+h)^3.

h_f, h_s : film and substrate thickness; h = h_f/h_s
M_f, M_s : biaxial moduli E/(1-nu); m = M_f/M_s
e_m      : stretch needed to fit the film to the flat substrate
Stoney's curvature uses the mismatch stress M_f e_m.
Height z is zero at the interface and positive in the film.
In-plane strain is e_0 - curvature*z. SI units are used internally.
"""
import numpy as np
from scipy.constants import g as gravity
from scipy.optimize import minimize_scalar


def denominator(h, m):
    return 1 + 4*m*h + 6*m*h**2 + 4*m*h**3 + m**2*h**4


def bilayer_curvature(h, m, h_s, e_m):
    return 6*e_m*m*h*(1 + h)/(h_s*denominator(h, m))


def stoney_curvature(h, m, h_s, e_m):
    return 6*e_m*m*h/h_s


def energy_minimum(h, m, e_m=1.0):
    """Minimize elastic energy by quadrature, with h_s = M_s = 1."""
    x, w = np.polynomial.legendre.leggauss(4)
    z = np.r_[(x - 1)/2, h*(x + 1)/2]
    weight = np.r_[w/2, h*w/2]
    modulus = np.r_[np.ones(4), m*np.ones(4)]
    mismatch = np.r_[np.zeros(4), e_m*np.ones(4)]
    root = np.sqrt(weight*modulus)
    matrix = root[:, None]*np.column_stack([np.ones(8), -z])
    e_0, curvature = np.linalg.lstsq(matrix, -root*mismatch, rcond=None)[0]
    stress = modulus*(e_0 - curvature*z + mismatch)
    mean_film_stress = np.sum(weight[4:]*stress[4:])/h
    return e_0, curvature, mean_film_stress


def finite_element_curvature(h, E_f, E_s, nu_f, nu_s, size=20.0):
    """Axisymmetric elastic disc with free edge; h_s = 1, e_m = 1."""
    total = 1 + h
    radius = size*total
    r_edges = np.r_[np.linspace(0, radius - 2*total, 13),
                    np.linspace(radius - 2*total, radius, 9)[1:]]
    z_edges = np.r_[np.linspace(-1, 0, 4), np.linspace(0, h, 3)[1:]]
    r_nodes = np.sort(np.r_[r_edges, (r_edges[1:] + r_edges[:-1])/2])
    z_nodes = np.sort(np.r_[z_edges, (z_edges[1:] + z_edges[:-1])/2])
    nz = len(z_nodes)
    size_dof = 2*len(r_nodes)*nz
    stiffness = np.zeros((size_dof, size_dof))
    force = np.zeros(size_dof)
    points, weights = np.polynomial.legendre.leggauss(3)

    def shape(s):
        return np.array([s*(s - 1)/2, 1 - s*s, s*(s + 1)/2])

    def slope(s):
        return np.array([s - 0.5, -2*s, s + 0.5])

    for i in range(len(r_edges) - 1):
        for j in range(len(z_edges) - 1):
            film = z_edges[j] > -1e-12
            E, nu = (E_f, nu_f) if film else (E_s, nu_s)
            shear = E/(2*(1 + nu))
            lame = E*nu/((1 + nu)*(1 - 2*nu))
            elastic = np.zeros((4, 4))
            elastic[:3, :3] = lame + 2*shear*np.eye(3)
            elastic[3, 3] = shear
            own = np.array([1.0, 1.0, 0, 0]) if film else np.zeros(4)
            dr = (r_edges[i + 1] - r_edges[i])/2
            dz = (z_edges[j + 1] - z_edges[j])/2
            nodes = ((2*i + np.arange(3))[:, None]*nz
                     + 2*j + np.arange(3)).ravel()
            dof = np.column_stack([2*nodes, 2*nodes + 1]).ravel()
            for s, ws in zip(points, weights):
                for q, wq in zip(points, weights):
                    r = r_edges[i] + dr*(1 + s)
                    value = np.outer(shape(s), shape(q)).ravel()
                    d_r = np.outer(slope(s)/dr, shape(q)).ravel()
                    d_z = np.outer(shape(s), slope(q)/dz).ravel()
                    B = np.zeros((4, 18))
                    B[0, 0::2] = d_r
                    B[1, 0::2] = value/r
                    B[2, 1::2] = d_z
                    B[3, 0::2] = d_z
                    B[3, 1::2] = d_r
                    volume = ws*wq*dr*dz*r
                    stiffness[np.ix_(dof, dof)] += volume*B.T @ elastic @ B
                    force[dof] -= volume*B.T @ elastic @ own
    fixed = np.r_[2*np.arange(nz), 1]
    free = np.setdiff1d(np.arange(size_dof), fixed)
    motion = np.zeros(size_dof)
    motion[free] = np.linalg.solve(stiffness[np.ix_(free, free)], force[free])
    k = np.argmin(abs(r_nodes - radius/2))
    return 2*(motion[2*k*nz + 1] - motion[1])/r_nodes[k]**2


def deposited_curvature(h, layers=4000):
    """Add layers with equal arriving stress; h_s = M = stress = 1."""
    stiffness = np.array([[1.0, 0.5], [0.5, 1/3]])
    load = np.zeros(2)
    state = np.zeros(2)
    d = h/layers
    for n in range(layers):
        a, b = n*d, (n + 1)*d
        own = 1 - (state[0] - state[1]*a)
        first, second = (b*b - a*a)/2, (b**3 - a**3)/3
        stiffness += np.array([[d, -first], [-first, second]])
        load -= own*np.array([d, -first])
        state = np.linalg.solve(stiffness, load)
    return state[1]


def plate_mean_curvature(natural, nu, pressure=0.0):
    """Nonlinear circular plate, free to slide in its plane.
    Curvatures are times R^2/t; pressure is times R^4/(E t^4).
    """
    x, w = np.polynomial.legendre.leggauss(30)
    x, w = (x + 1)/2, w/2
    w = w*x
    powers = np.array([1, 3, 5, 7, 9, 11])
    P = x[:, None]**powers
    P1 = powers*x[:, None]**(powers - 1)
    Px = P/x[:, None]
    zero = np.zeros_like(P)
    slope_basis = np.hstack([P, zero])
    bend_r, bend_t = np.hstack([P1, zero]), np.hstack([Px, zero])
    c = 1/(1 - nu**2)
    unknown = np.zeros(12)
    unknown[0] = natural

    def product(A, B, weight=w):
        return A.T @ (weight[:, None]*B)

    def quadratic(A, B):
        cross = product(A, B)
        return c*(product(A, A) + product(B, B) + nu*(cross + cross.T))

    for _ in range(30):
        p = P @ unknown[:6]
        strain_r = P1 @ unknown[6:] + p*p/2
        strain_t = Px @ unknown[6:]
        N_r = c*(strain_r + nu*strain_t)
        N_t = c*(strain_t + nu*strain_r)
        k_r = bend_r @ unknown - natural
        k_t = bend_t @ unknown - natural
        M_r, M_t = c*(k_r + nu*k_t)/12, c*(k_t + nu*k_r)/12
        G_r = np.hstack([p[:, None]*P, P1])
        G_t = np.hstack([zero, Px])
        gradient = (G_r.T @ (w*N_r) + G_t.T @ (w*N_t)
                    + bend_r.T @ (w*M_r) + bend_t.T @ (w*M_t)
                    - pressure*slope_basis.T @ (w*x/2))
        hessian = (quadratic(G_r, G_t) + quadratic(bend_r, bend_t)/12
                   + product(slope_basis, slope_basis, w*N_r))
        unknown -= np.linalg.solve(hessian, gradient)
    assert np.max(abs(gradient)) < 1e-11
    return np.sum(unknown[:6])


def cubic_biaxial_modulus(C11, C12, C44, normal):
    """Equibiaxial stretch of a (100) or (111) layer, free normal stress."""
    n = np.array(normal, float)
    n /= np.linalg.norm(n)
    nn = np.outer(n, n)

    def stress(e):
        diagonal = np.diag(np.diag(e))
        return (C12*np.trace(e)*np.eye(3) + (C11 - C12)*diagonal
                + 2*C44*(e - diagonal))

    plane = np.eye(3) - nn
    normal_strain = -(n @ stress(plane) @ n)/(n @ stress(nn) @ n)
    return np.trace(stress(plane + normal_strain*nn))/2


# Energy minimization against the closed forms.
for h in (0.03, 0.2, 0.7, 1.5, 6.0):
    for m in (0.3, 1.0, 2.4):
        e_0, k, mean = energy_minimum(h, m)
        D = denominator(h, m)
        assert np.isclose(k, bilayer_curvature(h, m, 1, 1), rtol=1e-9)
        assert np.isclose(e_0, -m*h*(4 + 3*h + m*h**3)/D, rtol=1e-9)
        assert np.isclose(mean, m*(1 + m*h**3)/D, rtol=1e-8)
    e_0, k, mean = energy_minimum(h, 1.0)
    assert np.isclose(k/(6*h), (1 + h)**-3, rtol=1e-9)
    assert np.isclose(k/(6*h*mean), 1/(1 - h + h*h), rtol=1e-8)
for m in (0.3, 1.0, 2.4):
    small = 1e-5
    ratio = energy_minimum(small, m)[1]/(6*m*small)
    assert abs((ratio - 1)/small - (1 - 4*m)) < 2e-3
peak = minimize_scalar(lambda h: -energy_minimum(h, 1.0)[1],
                       bounds=(0.05, 3), method="bounded",
                       options={"xatol": 1e-7})
assert abs(peak.x - 0.5) < 1e-4 and abs(-peak.fun - 8/9) < 1e-8

# Full elasticity: unequal moduli, then equal moduli with unequal nu.
fe_unequal = finite_element_curvature(0.7, 2.0, 1.0, 0.3, 0.3)
fe_error = fe_unequal/bilayer_curvature(0.7, 2.0, 1, 1) - 1
assert abs(fe_error) < 0.005
fe_equal = finite_element_curvature(0.7, 0.8, 0.6, 0.2, 0.4)
fe_factor = fe_equal/(6*0.7)
assert abs(fe_factor*(1.7)**3 - 1) < 0.02

# Equal arriving stress gives a different thickness law.
for h in (0.2, 0.7, 1.5):
    assert np.isclose(deposited_curvature(h)/(6*h), 1/(1 + h), rtol=2e-3)

# Tantalum coating on tantalum foil; material data are rough inputs.
E, nu = 186e9, 0.34
density, yield_stress = 16.7e3, 200e6
C11, C12, C44 = 266e9, 158e9, 87e9
h_f, h_s, radius, e_m = 20e-6, 100e-6, 5e-3, 4e-4
M = E/(1 - nu)
h, total = h_f/h_s, h_f + h_s
mismatch_stress = M*e_m
k_st = stoney_curvature(h, 1, h_s, e_m)
k = bilayer_curvature(h, 1, h_s, e_m)
e_0, k_scaled, mean_scaled = energy_minimum(h, 1.0, e_m)
assert np.isclose(k, k_scaled/h_s, rtol=1e-9)
inferred = M*h_s**2*k/(6*h_f)
mean_stress = M*mean_scaled
film_bottom, film_top = M*(e_m + e_0), M*(e_m + e_0 - k*h_f)
foil_top, foil_bottom = M*e_0, M*(e_0 + k*h_s)
largest_stress = max(map(abs, (film_bottom, film_top, foil_top, foil_bottom)))
assert largest_stress < yield_stress and mismatch_stress < yield_stress

# Finite deflection and gravity, from the nonlinear plate calculation.
K = k*radius**2/total
loss_formula = (1 - nu)*K**2/16
loss_plate = 1 - plate_mean_curvature(K, nu)/K
weak = K/3
weak_loss = 1 - plate_mean_curvature(weak, nu)/weak
assert np.isclose(weak_loss, (1 - nu)*weak**2/16, rtol=0.02)
assert np.isclose(loss_plate, loss_formula, rtol=0.15)
assert np.isclose(plate_mean_curvature(0, nu, 1e-3),
                  1.5*(1 - nu)*1e-3, rtol=1e-4)
weight_pressure = density*gravity*total
k_gravity = weight_pressure*radius**2/(8*M*total**3/12)

# Texture can make the two tantalum layers elastically unequal.
M100 = cubic_biaxial_modulus(C11, C12, C44, (1, 0, 0))
M111 = cubic_biaxial_modulus(C11, C12, C44, (1, 1, 1))
isotropic_C44 = (C11 - C12)/2
check100 = cubic_biaxial_modulus(C11, C12, isotropic_C44, (1, 0, 0))
check111 = cubic_biaxial_modulus(C11, C12, isotropic_C44, (1, 1, 1))
assert np.isclose(check100, check111, rtol=1e-12)
m_high, m_low = M111/M100, M100/M111
factor_high = energy_minimum(h, m_high)[1]/(6*m_high*h)
factor_low = energy_minimum(h, m_low)[1]/(6*m_low*h)

print("Tantalum coating on tantalum foil (rough material data)")
print(f"Young modulus: {E/1e9:.0f} GPa; Poisson ratio: {nu:.2f}")
print(f"biaxial modulus: {M/1e9:.1f} GPa")
print(f"film thickness: {h_f*1e6:.0f} um; foil: {h_s*1e6:.0f} um")
print(f"disc diameter: {2*radius*1e3:.0f} mm; ratio h: {h:.2f}")
print(f"mismatch strain: {e_m:.1e}")
print(f"mismatch stress: {mismatch_stress/1e6:.1f} MPa")
print(f"Stoney curvature: {k_st:.3f} 1/m")
print(f"factor (1+h)^-3: {(1+h)**-3:.4f}")
print(f"bilayer curvature: {k:.3f} 1/m")
print(f"bilayer radius of curvature: {1/k*1e3:.0f} mm")
print(f"centre-to-edge height: {k*radius**2/2*1e6:.1f} um")
print(f"stress inferred by Stoney: {inferred/1e6:.1f} MPa")
print(f"relaxed mean film stress: {mean_stress/1e6:.1f} MPa")
print(f"interface strain e_0: {e_0:.3e}")
print(f"film stress at interface: {film_bottom/1e6:.1f} MPa")
print(f"film stress at free face: {film_top/1e6:.1f} MPa")
print(f"foil stress at interface: {foil_top/1e6:.1f} MPa")
print(f"foil stress at free face: {foil_bottom/1e6:.1f} MPa")
print("Equal-modulus curvature ratios from energy minimization")
for ratio in (0.01, 0.05, 0.1, 0.2, 0.5, 1.0):
    numerical = energy_minimum(ratio, 1.0)[1]/(6*ratio)
    print(f"h = {ratio:.2f}: k/k_Stoney = {numerical:.4f}")
print(f"thickness ratio at maximum curvature: {peak.x:.4f}")
print(f"maximum k*h_s/e_m: {-peak.fun:.4f}")
print(f"constant arriving stress, factor at h=0.2: "
      f"{deposited_curvature(h)/(6*h):.4f}")
print("Finite-element disc, h = 0.70, radius/thickness = 20")
print(f"m = 2, relative difference from formula: {100*fe_error:.3f} %")
print(f"m = 1, nu = 0.2 and 0.4, factor: {fe_factor:.4f}")
print(f"m = 1, formula factor: {1.7**-3:.4f}")
print("Neglected effects in the tantalum example")
print(f"cubic constants C11, C12, C44: {C11/1e9:.0f}, "
      f"{C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"biaxial modulus (100): {M100/1e9:.1f} GPa")
print(f"biaxial modulus (111): {M111/1e9:.1f} GPa")
print(f"(111) film on (100) foil: m = {m_high:.3f}, "
      f"factor = {factor_high:.4f}")
print(f"(100) film on (111) foil: m = {m_low:.3f}, "
      f"factor = {factor_low:.4f}")
print(f"finite-deflection loss of mean curvature, formula: {100*loss_formula:.2f} %")
print(f"finite-deflection loss of mean curvature, plate: {100*loss_plate:.2f} %")
print(f"density: {density/1e3:.1f} g/cm3")
print(f"gravity curvature, edge-supported: {k_gravity:.5f} 1/m")
print(f"gravity/bilayer curvature: {100*k_gravity/k:.3f} %")
print(f"rough yield stress: {yield_stress/1e6:.0f} MPa")
print(f"largest relaxed stress/yield, away from edge: {largest_stress/yield_stress:.2f}")
print("all assertions hold")
```

It prints:

```
Tantalum coating on tantalum foil (rough material data)
Young modulus: 186 GPa; Poisson ratio: 0.34
biaxial modulus: 281.8 GPa
film thickness: 20 um; foil: 100 um
disc diameter: 10 mm; ratio h: 0.20
mismatch strain: 4.0e-04
mismatch stress: 112.7 MPa
Stoney curvature: 4.800 1/m
factor (1+h)^-3: 0.5787
bilayer curvature: 2.778 1/m
bilayer radius of curvature: 360 mm
centre-to-edge height: 34.7 um
stress inferred by Stoney: 65.2 MPa
relaxed mean film stress: 54.8 MPa
interface strain e_0: -1.778e-04
film stress at interface: 62.6 MPa
film stress at free face: 47.0 MPa
foil stress at interface: -50.1 MPa
foil stress at free face: 28.2 MPa
Equal-modulus curvature ratios from energy minimization
h = 0.01: k/k_Stoney = 0.9706
h = 0.05: k/k_Stoney = 0.8638
h = 0.10: k/k_Stoney = 0.7513
h = 0.20: k/k_Stoney = 0.5787
h = 0.50: k/k_Stoney = 0.2963
h = 1.00: k/k_Stoney = 0.1250
thickness ratio at maximum curvature: 0.5000
maximum k*h_s/e_m: 0.8889
constant arriving stress, factor at h=0.2: 0.8332
Finite-element disc, h = 0.70, radius/thickness = 20
m = 2, relative difference from formula: 0.000 %
m = 1, nu = 0.2 and 0.4, factor: 0.2036
m = 1, formula factor: 0.2035
Neglected effects in the tantalum example
cubic constants C11, C12, C44: 266, 158, 87 GPa
biaxial modulus (100): 236.3 GPa
biaxial modulus (111): 326.7 GPa
(111) film on (100) foil: m = 1.382, factor = 0.4829
(100) film on (111) foil: m = 0.723, factor = 0.6756
finite-deflection loss of mean curvature, formula: 1.38 %
finite-deflection loss of mean curvature, plate: 1.30 %
density: 16.7 g/cm3
gravity curvature, edge-supported: 0.00151 1/m
gravity/bilayer curvature: 0.054 %
rough yield stress: 200 MPa
largest relaxed stress/yield, away from edge: 0.31
all assertions hold
```
